# Censored Lognormal Electromigration Lifetimes and the Bias from Discarding Survivors: verification in Python

```python
"""Maximum likelihood for lognormal lifetimes with right-censored survivors.
Result under test: with a = mu/sigma and h = 1/sigma the log-likelihood is
concave and Newton finds its maximum; discarding survivors lowers the estimated
log median on every data set with survivors, to a mean of
mu - sigma*phi(k)/Phi(k) for a common withdrawal time.
Symbols: x = ln(failure time/h), c = ln(withdrawal time/h) of survivors,
mu, sigma = mean and standard deviation of ln(lifetime/h) over the whole
population, survivors included, k = (c - mu)/sigma for a common c,
phi, Phi = standard normal density and distribution function."""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import log_ndtr, ndtr, ndtri
from scipy.stats import lognorm, norm


def mills(w):
    """Mean of a standard normal variable given that it exceeds w."""
    return np.exp(-0.5 * w * w - 0.5 * np.log(2 * np.pi) - log_ndtr(-w))


def likelihood(p, x, c):
    """Log-likelihood (without constants), gradient and Hessian in (a, h)."""
    a, h = p
    z, w = h * x - a, h * c - a
    lam = mills(w)
    slope = lam * (lam - w)
    value = len(x) * np.log(h) - 0.5 * z @ z + log_ndtr(-w).sum()
    grad = np.array([z.sum() + lam.sum(), len(x) / h - x @ z - c @ lam])
    haa = -len(x) - slope.sum()
    hah = x.sum() + c @ slope
    hhh = -len(x) / h**2 - x @ x - (c * c) @ slope
    return value, grad, np.array([[haa, hah], [hah, hhh]])


def fit(x, c, start=None, history=None):
    """Damped Newton maximization; returns (a, h) and its covariance."""
    if start is None:
        start = (x.mean(), x.std())
    p = np.array([start[0] / start[1], 1 / start[1]])
    value, grad, hess = likelihood(p, x, c)
    for _ in range(200):
        d = np.linalg.solve(-hess, grad)
        gain = grad @ d
        step = 1.0
        if gain < 1e-10:
            q = p + d
            new = likelihood(q, x, c)
        else:
            while True:
                q = p + step * d
                if q[1] > 0:
                    new = likelihood(q, x, c)
                    if new[0] >= value + 1e-4 * step * gain:
                        break
                step *= 0.5
                assert step > 1e-12
        if history is not None:
            history.append((p[0] / p[1], 1 / p[1], gain, step))
        p = q
        value, grad, hess = new
        if gain < 1e-10:
            return p, np.linalg.inv(-hess)
    raise RuntimeError("Newton iteration did not converge")


def log_percentile(p, cov, zp):
    """Estimate and standard error of mu + zp*sigma."""
    a, h = p
    g = np.array([1 / h, -(a + zp) / h**2])
    return (a + zp) / h, np.sqrt(g @ cov @ g)


def direct_loglik(mu, sigma, x, c):
    """Likelihood from the lognormal law on the time axis."""
    law = lognorm(s=sigma, scale=np.exp(mu))
    return law.logpdf(np.exp(x)).sum() + law.logsf(np.exp(c)).sum()


def direct_fit(x, c):
    """Derivative-free maximization of the direct likelihood."""
    res = minimize(lambda q: -direct_loglik(q[0], np.exp(q[1]), x, c),
                   [x.mean(), np.log(x.std())], method="Nelder-Mead",
                   options=dict(xatol=1e-9, fatol=1e-11, maxiter=2000))
    return res.x[0], np.exp(res.x[1])


# Model inputs
t50, sigma, stop, n = 100.0, 0.4, 110.0, 40
mu, cut = np.log(t50), np.log(stop)
k = (cut - mu) / sigma
zp = ndtri(0.001)
true_tp = np.exp(mu + zp * sigma)
print(f"True median {t50:.0f} h, sigma {sigma}, stop {stop:.0f} h, lines {n}")
print(f"k = {k:.4f}, expected failed fraction {ndtr(k):.4f}")
print(f"z for 0.1% = {zp:.4f}, true 0.1% lifetime {true_tp:.2f} h")

# One synthetic experiment, rounded so that it can be repeated by hand
rng = np.random.default_rng(7)
times = np.sort(np.round(np.exp(mu + sigma * rng.standard_normal(n)), 1))
failed = times[times <= stop]
x = np.log(failed)
c = np.full(n - len(x), cut)
assert len(x) >= 2 and len(c) >= 1
print(f"Failures {len(x)}, survivors {len(c)}; failure times in h:")
for i in range(0, len(failed), 10):
    print("  " + " ".join(f"{t:.1f}" for t in failed[i:i + 10]))

# Derivatives against differences of the likelihood on the time axis
p0 = np.array([8.0, 2.0])


def direct_ah(p):
    return direct_loglik(p[0] / p[1], 1 / p[1], x, c)


_, g0, h0 = likelihood(p0, x, c)
unit = np.eye(2)
e1, e2 = 1e-5, 1e-4
g_num = [(direct_ah(p0 + e1 * u) - direct_ah(p0 - e1 * u)) / (2 * e1)
         for u in unit]
h_num = [[(direct_ah(p0 + e2 * (u + v)) - direct_ah(p0 + e2 * (u - v))
           - direct_ah(p0 - e2 * (u - v)) + direct_ah(p0 - e2 * (u + v)))
          / (4 * e2**2) for v in unit] for u in unit]
assert np.allclose(g0, g_num, rtol=1e-5, atol=1e-5)
assert np.allclose(h0, h_num, rtol=1e-4, atol=1e-3)

# The slope of the Mills function lies in (0, 1): variance by quadrature
for w in (-3.0, -0.5, 0.0, 1.0, 4.0):
    mass = quad(norm.pdf, w, w + 12)[0]
    first = quad(lambda u: u * norm.pdf(u), w, w + 12)[0] / mass
    var = quad(lambda u: (u - first)**2 * norm.pdf(u), w, w + 12)[0] / mass
    slope = (mills(w + 1e-5) - mills(w - 1e-5)) / 2e-5
    assert abs(first - mills(w)) < 1e-6
    assert abs(1 - var - slope) < 1e-6 and 0 < slope < 1

# Newton against the derivative-free maximum, and from distant starts
history = []
p, cov = fit(x, c, history=history)
mu_ml, s_ml = p[0] / p[1], 1 / p[1]
mu_dir, s_dir = direct_fit(x, c)
assert abs(mu_ml - mu_dir) < 1e-5 and abs(s_ml - s_dir) < 1e-5
for m0 in (20.0, 500.0):
    for s0 in (0.1, 3.0):
        other, _ = fit(x, c, start=(np.log(m0), s0))
        assert np.allclose(other, p, rtol=1e-6)
print("Newton: median (h), sigma, gradient times step, damping")
for i, row in enumerate(history):
    print(f"  {i}: {np.exp(row[0]):.5f} {row[1]:.6f} {row[2]:.2e} {row[3]:.3g}")

# Data-set identities, tested at the derivative-free maximum
xbar, s_f = x.mean(), x.std()
lam_cut = mills((cut - mu_dir) / s_dir)
assert abs(mu_dir - xbar - s_dir * len(c) * lam_cut / len(x)) < 1e-5
assert abs(s_dir**2 - s_f**2 - (cut - xbar) * (mu_dir - xbar)) < 1e-5
l50, se50 = log_percentile(p, cov, 0.0)
lp, sep = log_percentile(p, cov, zp)
z95 = ndtri(0.975)
print(f"Failures only: mean ln t {xbar:.5f}, sd {s_f:.5f}")
print(f"Censored fit: mu {mu_ml:.5f}, sigma {s_ml:.5f}, lambda {lam_cut:.5f}")
print(f"Failures-only median {np.exp(xbar):.2f} h, "
      f"0.1% lifetime {np.exp(xbar + zp * s_f):.2f} h")
for name, est, se in (("median", l50, se50), ("0.1% lifetime", lp, sep)):
    print(f"Censored {name} {np.exp(est):.2f} h, log error {se:.4f}, 95% "
          f"{np.exp(est - z95 * se):.2f} to {np.exp(est + z95 * se):.2f} h")

# Unequal withdrawal times
life = mu + sigma * rng.standard_normal(60)
leave = np.log(rng.uniform(50, 160, 60))
xu, cu = life[life <= leave], leave[life > leave]
pu, _ = fit(xu, cu)
mu_u, s_u = direct_fit(xu, cu)
assert abs(pu[0] / pu[1] - mu_u) < 1e-5 and abs(1 / pu[1] - s_u) < 1e-5
lam_u = mills((cu - mu_u) / s_u)
assert abs(mu_u - xu.mean() - s_u * lam_u.sum() / len(xu)) < 1e-5
assert mu_u > xu.mean()

# Large-sample failures-only fit: formula against quadrature in time
m = norm.pdf(k) / ndtr(k)
v = np.sqrt(1 - k * m - m * m)
law = lognorm(s=sigma, scale=t50)
mass = quad(law.pdf, 0, stop)[0]
mean_q = quad(lambda t: np.log(t) * law.pdf(t), 0, stop)[0] / mass
var_q = quad(lambda t: (np.log(t) - mean_q)**2 * law.pdf(t), 0, stop)[0] / mass
assert abs(mean_q - (mu - sigma * m)) < 1e-6
assert abs(np.sqrt(var_q) - sigma * v) < 1e-6
cross = ndtr(-m / (1 - v))
cross_q = brentq(lambda q: mean_q + ndtri(q) * np.sqrt(var_q)
                 - np.log(law.ppf(q)), 1e-6, 0.4)
assert abs(cross - cross_q) < 1e-5
naive_tp = np.exp(mean_q + zp * np.sqrt(var_q))
assert naive_tp > true_tp
print(f"Truncation: m {m:.4f}, v {v:.4f}, log-median bias {-sigma * m:.4f}")
print(f"Large-sample failures-only: median {np.exp(mean_q):.2f} h, sigma "
      f"{np.sqrt(var_q):.4f}, 0.1% lifetime {naive_tp:.2f} h")
print(f"Failures-only percentiles are too long below {100 * cross:.2f} %")


def expected_median(r, kk):
    """Mean failures-only median in hours, given r failures."""
    return (t50 * np.exp(sigma**2 / (2 * r))
            * (ndtr(kk - sigma / r) / ndtr(kk))**r)


late = 300.0
one = quad(lambda t: t * law.pdf(t), 0, late)[0] / law.cdf(late)
assert abs(one - expected_median(1, np.log(late / t50) / sigma)) < 1e-4
assert one > t50
print(f"Exception: one failure, stop {late:.0f} h, mean estimate {one:.2f} h")

# Repeated synthetic experiments
for size, repeats in ((40, 2000), (400, 1000)):
    rows = []
    for _ in range(repeats):
        y = mu + sigma * rng.standard_normal(size)
        xf = y[y <= cut]
        assert 2 <= len(xf) < size
        q, cv = fit(xf, np.full(size - len(xf), cut))
        est, se = log_percentile(q, cv, 0.0)
        rows.append((len(xf), xf.mean(), xf.std(), est, 1 / q[1], se))
    r, nm, ns, em, es, se = np.array(rows).T
    assert np.all(em > nm) and np.all(es > ns)
    bias_n, bias_m = nm.mean() - mu, em.mean() - mu
    err_n, err_m = nm.std() / repeats**0.5, em.std() / repeats**0.5
    assert abs(bias_n + sigma * m) < 5 * err_n
    assert abs(bias_m) < (0.02 if size == 40 else 5 * err_m)
    hours = np.exp(nm) - expected_median(r, k)
    assert abs(hours.mean()) < 5 * hours.std() / repeats**0.5
    assert abs(se.mean() / em.std() - 1) < (0.15 if size == 40 else 0.10)
    cover = np.mean(abs(em - mu) < z95 * se)
    cover_n = np.mean(abs(nm - mu) < z95 * ns / np.sqrt(r))
    assert 0.90 < cover < 0.98 and cover_n < 0.1
    tp_n = (nm + zp * ns).mean() - np.log(true_tp)
    tp_m = (em + zp * es).mean() - np.log(true_tp)
    assert tp_n > 0 and abs(tp_m) < tp_n
    print(f"{repeats} experiments of {size} lines:")
    print(f"  log-median bias: failures only {bias_n:.4f} +- {err_n:.4f}, "
          f"censored {bias_m:.4f} +- {err_m:.4f}")
    print(f"  mean median: failures only {np.exp(nm).mean():.2f} h, "
          f"censored {np.exp(em).mean():.2f} h")
    print(f"  censored log median: scatter {em.std():.4f}, "
          f"mean stated error {se.mean():.4f}")
    print(f"  95% interval coverage: censored {100 * cover:.1f} %, "
          f"failures only {100 * cover_n:.1f} %")
    print(f"  log 0.1%-lifetime bias: failures only {tp_n:.4f}, "
          f"censored {tp_m:.4f}")

# Use conditions by Black's equation, with rough typical inputs; this holds for
# long lines only, since the back-stress that protects short lines is left out
kb = constants.k / constants.e
energy, power = 0.9, 1.0
t_test, t_use, j_test, j_use = 573.0, 378.0, 2.0, 1.0
inverse = (1 / t_use - 1 / t_test) / kb
accel = (j_test / j_use)**power * np.exp(energy * inverse)
years = constants.hour / constants.Julian_year
print(f"Black: Ea {energy} eV, exponent {power:.0f}, {t_test:.0f} to "
      f"{t_use:.0f} K, {j_test:.0f} to {j_use:.0f} MA/cm2")
print(f"Acceleration {accel:.0f}; true 0.1% lifetime in use "
      f"{true_tp * accel * years:.1f} years")

# Sizes of neglected effects
de, dt, heat, readout = 0.05, 2.0, 5.0, 2.0
print(f"Ea error {de} eV: use lifetime factor {np.exp(de * inverse):.2f}; "
      f"exponent error 1: factor {j_test / j_use:.2f}")
spread = energy * dt / (kb * t_test**2)
print(f"Oven spread {dt:.0f} K: log-time spread {spread:.4f}, "
      f"total sigma {np.hypot(sigma, spread):.4f}")
joule = np.exp(energy / kb * (1 / (t_test + heat) - 1 / t_test))
print(f"Joule heating {heat:.0f} K: test lifetime factor {joule:.3f}")


def even_sample(median, count):
    """Evenly spaced quantiles of a lognormal population."""
    return median * np.exp(sigma * ndtri((np.arange(count) + 0.5) / count))


def fit_times(t):
    xf = np.log(t[t <= stop])
    q, _ = fit(xf, np.full(len(t) - len(xf), cut))
    return np.exp(q[0] / q[1]), 1 / q[1]


seen = np.ceil(even_sample(t50, 4000) / readout) * readout
med_r, sig_r = fit_times(seen)
print(f"Readout every {readout:.0f} h: fitted median {med_r:.2f} h, "
      f"sigma {sig_r:.4f}")
share, early = 0.05, 25.0
fits = []
for count in (4000, 8000):
    weak = int(round(share * count))
    fits.append(fit_times(np.concatenate([even_sample(early, weak),
                                          even_sample(t50, count - weak)])))
med_e, sig_e = fits[1]
shift = abs(fits[1][0] - fits[0][0])
assert shift < 0.05 and abs(fits[1][1] - fits[0][1]) < 0.001
early_law = lognorm(s=sigma, scale=early)
tp_mix = brentq(lambda t: share * early_law.cdf(t)
                + (1 - share) * law.cdf(t) - 0.001, 1.0, 100.0)
print(f"Early failures {100 * share:.0f} % with median {early:.0f} h: fitted "
      f"median {med_e:.2f} h, sigma {sig_e:.4f}")
print(f"  0.1% lifetime: fitted {med_e * np.exp(zp * sig_e):.2f} h, "
      f"actual {tp_mix:.2f} h; refinement shift {shift:.1e} h")
print("all good")
```

Printed output:

```
True median 100 h, sigma 0.4, stop 110 h, lines 40
k = 0.2383, expected failed fraction 0.5942
z for 0.1% = -3.0902, true 0.1% lifetime 29.05 h
Failures 32, survivors 8; failure times in h:
  36.5 46.7 47.9 54.2 58.4 59.7 60.2 67.3 67.6 68.9
  70.0 72.4 72.4 78.0 79.2 80.6 82.1 82.6 83.3 83.4
  89.6 91.0 92.8 95.6 98.1 98.7 98.8 100.0 102.4 104.3
  104.6 106.5
Newton: median (h), sigma, gradient times step, damping
  0: 76.70599 0.262303 9.27e+00 1
  1: 85.61782 0.337834 3.75e-02 1
  2: 85.63257 0.329482 7.11e-06 1
  3: 85.63116 0.329367 2.52e-13 1
Failures only: mean ln t 4.33998, sd 0.26230
Censored fit: mu 4.45005, sigma 0.32937, lambda 1.33674
Failures-only median 76.71 h, 0.1% lifetime 34.10 h
Censored median 85.63 h, log error 0.0537, 95% 77.07 to 95.14 h
Censored 0.1% lifetime 30.95 h, log error 0.1371, 95% 23.65 to 40.49 h
Truncation: m 0.6526, v 0.6470, log-median bias -0.2611
Large-sample failures-only: median 77.02 h, sigma 0.2588, 0.1% lifetime 34.62 h
Failures-only percentiles are too long below 3.23 %
Exception: one failure, stop 300 h, mean estimate 107.63 h
2000 experiments of 40 lines:
  log-median bias: failures only -0.2604 +- 0.0012, censored 0.0023 +- 0.0017
  mean median: failures only 77.19 h, censored 100.51 h
  censored log median: scatter 0.0744, mean stated error 0.0718
  95% interval coverage: censored 95.0 %, failures only 0.0 %
  log 0.1%-lifetime bias: failures only 0.2033, censored 0.0196
1000 experiments of 400 lines:
  log-median bias: failures only -0.2606 +- 0.0005, censored 0.0008 +- 0.0007
  mean median: failures only 77.07 h, censored 100.11 h
  censored log median: scatter 0.0222, mean stated error 0.0226
  95% interval coverage: censored 96.0 %, failures only 0.0 %
  log 0.1%-lifetime bias: failures only 0.1812, censored 0.0044
Black: Ea 0.9 eV, exponent 1, 573 to 378 K, 2 to 1 MA/cm2
Acceleration 24245; true 0.1% lifetime in use 80.4 years
Ea error 0.05 eV: use lifetime factor 1.69; exponent error 1: factor 2.00
Oven spread 2 K: log-time spread 0.0636, total sigma 0.4050
Joule heating 5 K: test lifetime factor 0.854
Readout every 2 h: fitted median 100.52 h, sigma 0.3896
Early failures 5 % with median 25 h: fitted median 97.81 h, sigma 0.5631
  0.1% lifetime: fitted 17.16 h, actual 10.99 h; refinement shift 1.7e-03 h
all good
```
